# Why smeared polarization charge makes channel depth depend on the mesh

In an AlN/GaN transistor, the polarization changes abruptly where the thin AlN barrier meets the GaN channel. For the usual metal-polar orientation this leaves a positive sheet charge at the interface, and electrons gather just below it. Suppose a simulation represents the sheet as a volume charge spread over four mesh cells. When the mesh is refined, the electrons move, although nothing in the device has changed. With 0.5 nm cells placed on the channel side, their mean depth is 1.89 nm; with 0.25 nm cells it is 1.46 nm. Why does the channel follow the mesh, and how large is the potential error behind it?

**The model and the correct condition**

Let \(z\) be the depth below the interface. The barrier occupies \(-t<z<0\) and has permittivity \(\varepsilon_b\); the modelled channel occupies \(0<z<L\) and has permittivity \(\varepsilon_c\). With electrostatic potential \(\phi\) and displacement \(D=-\varepsilon\,d\phi/dz\), Poisson's equation is \(dD/dz=\rho\). The potential \(\phi_g\) at the gated surface \(z=-t\) is fixed, and so is the displacement \(D_L\) at \(z=L\), which represents charge deeper in the buffer.

Integrating Poisson's equation across a sheet of charge \(\sigma\) gives the interface-flux condition

\[
D(0^+)-D(0^-)=\sigma .
\]

A box scheme balances the flux through the two faces of each node's box against the charge inside. If a node lies on the interface, assigning all of \(\sigma\) to its box imposes this condition. Without free charge the true potential is linear between nodes, so the nodal potentials are then exact. Charge in one box is therefore not smearing in the present sense; with the interface on a node, smearing begins when neighbouring boxes share the charge.

**The spurious potential**

Replace the sheet by the density \(\sigma f(z)\), where \(\int f\,dz=1\) and \(f\) vanishes outside the modelled region. Let \(F(z)\) be the integral of \(f\) from \(-t\) to \(z\), and let \(H(z)\) be the unit step. First hold the free charge fixed. The total charge and \(D_L\) are the same in both descriptions, so the displacement at the surface is also the same. Inside, the displacements differ by \(\sigma(F-H)\). Since \(\phi_g\) is fixed, the smeared potential minus the sheet potential is

\[
\delta\phi(z)=-\sigma\int_{-t}^{z}\frac{F(z')-H(z')}{\varepsilon(z')}\,dz' .
\]

On the barrier side \(H=0\). Integration by parts gives

\[
\int_{-t}^{0}F\,dz=\big[zF\big]_{-t}^{0}-\int_{-t}^{0}zf\,dz
=\int_{-t}^{0}|z|f\,dz\equiv m_- ,
\]

because \(F(-t)=0\). On the channel side \(F-H=-(1-F)\), and

\[
\int_0^L(1-F)\,dz=\big[z(1-F)\big]_0^L+\int_0^L zf\,dz
=\int_0^L zf\,dz\equiv m_+ ,
\]

because \(F(L)=1\). Beyond the smear, therefore,

\[
\delta\phi_{\rm deep}=\sigma\left(\frac{m_+}{\varepsilon_c}-\frac{m_-}{\varepsilon_b}\right),
\qquad
\delta\phi(0)=-\frac{\sigma m_-}{\varepsilon_b}.
\]

For a uniform smear of width \(w\), placement decides the outcome:

- On the channel side, \(m_+=w/2\) and \(m_-=0\), so the deep shift is \(+\sigma w/(2\varepsilon_c)\).
- On the barrier side, \(m_-=w/2\) and \(m_+=0\), so it is \(-\sigma w/(2\varepsilon_b)\).
- Centred, \(m_+=m_-=\int_0^{w/2}(z/w)\,dz=w/8\). The deep shift nearly cancels if the permittivities are similar, but the interface potential is too low by \(\sigma w/(8\varepsilon_b)\).

If the charge always occupies \(N\) cells of size \(h\), then \(w=Nh\). The bare error is proportional to the cell size.

**How the electrons respond**

Now let the electron density \(n(z)\) adjust. In the semiclassical model electrons occupy the channel alone, with sheet density \(n_s\) and mean depth \(z_c=\int zn\,dz/n_s\). This mean is what "channel depth" denotes here; the position of the band minimum is a separate quantity.

In the channel, \(\varepsilon_c\phi''=qn-\sigma f\). Multiply by \(z\) and integrate from 0 to \(L\). The left side is

\[
\varepsilon_c\int_0^L z\phi''\,dz
=\varepsilon_c\big[L\phi'(L)-\phi(L)+\phi(0)\big],
\]

and \(\phi'(L)=-D_L/\varepsilon_c\). Define \(W=\phi(0)-\phi(L)-LD_L/\varepsilon_c\), the interface potential measured from the deep linear potential extrapolated back to \(z=0\). Then

\[
qn_sz_c=\varepsilon_cW+\sigma m_+ .
\]

A true sheet at \(z=0\) has no moment, so its \(m_+\) is zero. Smearing into the channel adds a moment that the electrons must balance, either by moving deeper, by becoming more numerous, or through a smaller \(W\).

The barrier supplies the second relation. Charge balance gives a displacement \(D_L+qn_s-\sigma\) at the surface. Integrating across the barrier,

\[
\phi(0)=\phi_g+\frac{t}{\varepsilon_b}(\sigma-D_L-qn_s)-\frac{\sigma m_-}{\varepsilon_b}.
\]

Substitute this and \(W=(qn_sz_c-\sigma m_+)/\varepsilon_c\) into \(\phi(L)=\phi(0)-W-LD_L/\varepsilon_c\), then subtract the sheet result at the same gate potential. With \(\Delta\) denoting smear minus sheet,

\[
\Delta\phi(L)=\delta\phi_{\rm deep}
-\frac{t}{\varepsilon_b}\Delta(qn_s)
-\frac{1}{\varepsilon_c}\Delta(qn_sz_c).
\]

Changes in electron number and electron moment thus absorb the bare potential, apart from the shift \(\Delta\phi(L)\) that remains deep in the channel. If the channel is almost empty both with the sheet and with the smear, nearly all of the bare potential remains.

**A 3 nm AlN barrier on GaN**

Take the rough typical values \(\sigma=10\ \mu\mathrm{C/cm^2}\), relative permittivities 8.5 for AlN and 9.5 for GaN, a surface barrier of 3.0 eV and a band offset of 1.9 eV. The buffer field is 0.1 MV/cm. Electrons obey Fermi–Dirac statistics at 300 K in a parabolic band of mass \(0.20\,m_0\).

In GaN, \(\sigma/\varepsilon_c=11.9\) MV/cm, or 1.189 V/nm. Four cells of 0.25 nm on the channel side give \(w=1\) nm and

\[
\delta\phi_{\rm deep}=\tfrac12(1.189\ \mathrm{V/nm})(1\ \mathrm{nm})=0.594\ \mathrm{V}.
\]

On this mesh the smear raises \(n_s\) from \(3.19\times10^{13}\) to \(3.70\times10^{13}\ \mathrm{cm^{-2}}\), and \(z_c\) from 1.257 to 1.462 nm. The added electrons account for 0.324 V across the barrier, and the increase in \(qn_sz_c\) for 0.266 V. Their sum is 0.590 V, leaving only 0.004 V deep in the channel. Comparing deep potentials alone would therefore conceal the error. At the interface the potential is wrong by 0.324 V.

The mean depths, in nm, for smears of four cells are:

| \(h\) | Flux | Channel side | Centred |
|---:|---:|---:|---:|
| 0.5 | 1.233 | 1.885 | 1.407 |
| 0.25 | 1.257 | 1.462 | 1.306 |
| 0.125 | 1.264 | 1.317 | 1.277 |
| 0.0625 | 1.266 | 1.275 | 1.269 |

A flux-condition calculation with \(h=1/64\) nm gives 1.266 nm and serves as the numerical reference. On the coarsest mesh the flux condition is off by 0.03 nm, the channel-side smear by 0.62 nm.

To separate width from cell size, hold the channel-side width at 1 nm. Four, eight and sixteen cells give 1.462, 1.460 and 1.459 nm. Refinement then converges, but to a device with a 1 nm charged layer. With a fixed number of cells, the layer shrinks and the result approaches the sheet. Between \(h=0.125\) and 0.0625 nm, the error in \(n_s\) relative to the reference falls with order 0.88 for the channel-side smear and 2.07 for the flux condition.

**Where the band minimum goes**

With the flux condition, \(D(0^+)=D_L+qn_s>0\). The potential falls into the channel, so the electron energy rises and its minimum lies at the interface. With all the charge smeared into the channel,

\[
D(0^+)=D_L+qn_s-\sigma .
\]

For \(w=1\) nm this is \(0.08+5.92-10=-4.0\ \mu\mathrm{C/cm^2}\). The electron energy now falls on entering the channel, and its minimum moves to 0.5 nm as resolved by the 0.25 nm mesh, or 0.56 nm when the mesh is refined at this width.

A centred smear leaves half the charge below the interface, so \(D(0^+)=D_L+qn_s-\sigma/2\). At \(w=1\) nm this is about \(+0.1\ \mu\mathrm{C/cm^2}\), and the minimum stays at the interface. The sheet density changes by only \(-1.7\%\) relative to the flux result on the same mesh (\(-1.5\%\) when the mesh is refined at this width), yet the minimum lies 0.68 eV below the Fermi level instead of 0.82 eV. A nearly correct sheet density does not establish a correct band minimum.

**When smearing acts like a gate voltage**

If the smear lies wholly in the barrier, the channel equation is unchanged. The barrier relation shows that \(-\sigma m_-/\varepsilon_b\) enters just as a change in \(\phi_g\) would. In this semiclassical model the equivalence is exact. For \(w=1\) nm the offset is \(-0.664\) V, and \(n_s\) drops to \(2.40\times10^{13}\ \mathrm{cm^{-2}}\).

A thin channel-side smear also acts mainly as a gate offset. Compared with a sheet whose gate is raised by \(\sigma w/(2\varepsilon_c)\), the bare potential also differs throughout the barrier, but no electrons are there to respond. In the channel it differs only inside the smear, by

\[
\frac{\sigma}{\varepsilon_c}\left(z-\frac{z^2}{2w}-\frac w2\right)
=-\frac{\sigma(w-z)^2}{2\varepsilon_cw}.
\]

Its integral over the smear is \(-\sigma w^2/(6\varepsilon_c)\), so the extra disturbance of the electron charge starts at order \(w^2\), while the gate offset is of order \(w\). At \(w=0.0625\) nm the computed increase in \(n_s\) is \(0.0431\times10^{13}\ \mathrm{cm^{-2}}\); the equivalent gate offset gives \(0.0441\times10^{13}\).

Near threshold there are few electrons to absorb the bare potential. For a smear on one side of the interface, holding \(n_s\) fixed then requires a gate shift close to \(-\delta\phi_{\rm deep}\). At \(n_s=10^{11}\ \mathrm{cm^{-2}}\) and \(w=1\) nm, the channel-side threshold shifts by \(-0.585\) V, against \(-0.594\) V from the bare formula. The small difference arises because the lowered potential inside the smear excludes some electrons, which the gate must restore. The semiclassical mean depth at this density rises from 2.51 to 3.31 nm. In so weak a field, however, confinement is no longer a small correction: it holds the electrons deeper and largely away from the smear. These two depths should not be taken for those of a device.

**Comparison with a real device**

These parameters describe the regime of a thin-barrier AlN/GaN transistor, not a particular wafer. The sheet density is toward the high end for such structures and depends on the assumed surface barrier. At zero gate bias the barrier field, 6.4 MV/cm, is about half a rough breakdown field of 12 MV/cm. Near threshold, at a gate of about \(-2.9\) V, it approaches \((\sigma-D_L)/\varepsilon_b\approx13\) MV/cm, above that value. The threshold results above are therefore properties of the model, which leaves out breakdown and gate leakage. The WKB exponential for tunnelling at the Fermi level is \(5\times10^{-11}\). This value is for zero bias. It omits the prefactor set by the two ends of the barrier and uses a parabolic decay constant up to 3 eV below the AlN band edge, near midgap; a two-band dispersion raises it about a hundredfold. Near threshold the barrier seen from the gate is triangular and the parabolic exponential is about \(4\times10^{-7}\). None of these is a leakage current, and defects are left out.

The largest computed correction to the depth is quantum confinement. On the 0.125 nm mesh it moves the flux-condition depth from 1.26 to 1.48 nm; on finer meshes these values become 1.27 and 1.47 nm. A 1 nm channel-side smear still displaces the electrons, by 0.13 nm instead of 0.20 nm. A heavier mass, used to estimate nonparabolicity, changes the semiclassical depth by \(-0.10\) nm. This overstates the effect, because the mass at the peak energy is applied at every depth; the nonparabolic density of states with the same coefficient gives \(-0.08\) nm. Heating to 450 K changes the depth by \(+0.06\) nm. Exchange, estimated at 0.10 V from the semiclassical peak density, and electromechanical coupling, equivalent to about 8% more AlN permittivity, are not included in these depths. A local exchange term would shift the semiclassical depth by about \(-0.10\) nm, and a GaN permittivity of 10.4, the value usually quoted along the c axis, by \(+0.06\) nm.

Real interfaces are not perfectly abrupt. Centred grading over 0.25 nm, roughly one monolayer, gives a bare interface dip of 0.04 V. Such a width belongs in the model if it describes the material, together with the accompanying changes in band edge and permittivity. It should then stay fixed in nanometres as the mesh is refined. For an abrupt interface lying on a node, the flux condition removes the smear width from the problem and leaves the ordinary discretization error. The numerical output below gives the remaining values.

## Calculated quantities

```
Polarization charge: 10.0 uC/cm2 = 6.242e13 cm^-2
AlN barrier 3.0 nm; modelled GaN 24.0 nm
Relative permittivity: AlN 8.5, GaN 9.5
Band offset 1.9 eV; surface barrier 3.0 eV
Masses: GaN 0.20, AlN 0.30 m0; T = 300 K
Buffer field 0.10 MV/cm; smear 4 cells
sigma/eps: GaN 11.889, AlN 13.287 MV/cm
Flux reference, h=0.015625 nm: ns=3.1822e13 cm^-2, zc=1.2661 nm, EF-Emin=0.8203 eV
h=0.5000 nm flux: ns=3.2053e13 cm^-2, zc=1.2326 nm, zpeak=0.0000 nm, EF-Emin=0.8056 eV
h=0.5000 nm channel smear: ns=3.9870e13 cm^-2, zc=1.8851 nm, zpeak=1.0000 nm, EF-Emin=0.5219 eV
h=0.5000 nm centred smear: ns=3.0479e13 cm^-2, zc=1.4068 nm, zpeak=0.0000 nm, EF-Emin=0.5739 eV
h=0.2500 nm flux: ns=3.1882e13 cm^-2, zc=1.2574 nm, zpeak=0.0000 nm, EF-Emin=0.8165 eV
h=0.2500 nm channel smear: ns=3.6959e13 cm^-2, zc=1.4624 nm, zpeak=0.5000 nm, EF-Emin=0.6193 eV
h=0.2500 nm centred smear: ns=3.1349e13 cm^-2, zc=1.3060 nm, zpeak=0.0000 nm, EF-Emin=0.6844 eV
h=0.1250 nm flux: ns=3.1837e13 cm^-2, zc=1.2639 nm, zpeak=0.0000 nm, EF-Emin=0.8193 eV
h=0.1250 nm channel smear: ns=3.4796e13 cm^-2, zc=1.3172 nm, zpeak=0.2500 nm, EF-Emin=0.6979 eV
h=0.1250 nm centred smear: ns=3.1647e13 cm^-2, zc=1.2771 nm, zpeak=0.0000 nm, EF-Emin=0.7484 eV
h=0.0625 nm flux: ns=3.1826e13 cm^-2, zc=1.2655 nm, zpeak=0.0000 nm, EF-Emin=0.8200 eV
h=0.0625 nm channel smear: ns=3.3436e13 cm^-2, zc=1.2754 nm, zpeak=0.1250 nm, EF-Emin=0.7516 eV
h=0.0625 nm centred smear: ns=3.1752e13 cm^-2, zc=1.2691 nm, zpeak=0.0000 nm, EF-Emin=0.7833 eV
Channel smear w=2.00 nm: bare 1.1889 V, self-consistent deep 0.0105 V, largest magnitude 0.4992 V
Channel smear w=1.00 nm: bare 0.5944 V, self-consistent deep 0.0042 V, largest magnitude 0.3243 V
Channel smear w=0.50 nm: bare 0.2972 V, self-consistent deep 0.0017 V, largest magnitude 0.1890 V
Channel smear w=0.25 nm: bare 0.1486 V, self-consistent deep 0.0007 V, largest magnitude 0.1028 V
w=1 nm channel side: bare deep shift 0.5944 V, threshold shift -0.5848 V, threshold zc 3.313 nm
w=1 nm centred: bare deep shift -0.0175 V, threshold shift 0.0212 V, threshold zc 2.814 nm
w=1 nm barrier side: bare deep shift -0.6644 V, threshold shift 0.6644 V, threshold zc 2.505 nm
Flux threshold -2.8885 V, zc 2.505 nm (at ns=1e11 cm^-2)
Centred w=1 nm interface dip: 0.1661 V
Order of ns error: flux 2.07, channel smear 0.88
Fixed w=1 nm: zc=1.4599 nm (8 cells), 1.4593 nm (16 cells)
Barrier smear w=1 nm: ns=2.4000e13 cm^-2, zc=1.3249 nm
Thin channel smear w=0.0625 nm: ns change 0.04307e13, gate-offset prediction 0.04411e13 cm^-2
Quantum flux: ns=3.0444e13 cm^-2, zc=1.4787 nm, in barrier 1.69 %
Quantum channel w=1 nm: ns=3.5923e13 cm^-2, zc=1.6050 nm, in barrier 0.86 %
At 450 K: ns change 0.0030e13 cm^-2, zc change 0.0580 nm
Nonparabolic estimate, mass 0.231 m0: ns change 0.0827e13 cm^-2, zc change -0.1009 nm
Barrier field 6.40 MV/cm; rough breakdown 12 MV/cm; ratio 0.53
WKB transmission at Fermi level: 4.55e-11
Exchange potential magnitude at band minimum: 0.100 V
Electromechanical addition to AlN permittivity: 7.9 %
Physical centred grading 0.25 nm: dip 0.0415 V
```
